# Splitting and Russian roulette for hot-electron tails: bias, variance and cost: a program that tests the result

```python
"""
Result under test: particle splitting and Russian roulette give unbiased
populations of rare hot electrons, with a smaller variance in the far tail than
unweighted Monte Carlo at the same number of simulated events.

Model: uniform field, parabolic band, isotropic scattering, removal rate 1/TAU,
cold thermal injection. Tail fraction P(Eb) = mean time above Eb / TAU.
Energies in eV, times in fs, rates in 1/fs; k is scaled so that E = k^2.
w = particle weight, W(E) = target weight, G = constant event rate including
null collisions. The reference solves an integral equation by quadrature and
uses neither random numbers, null collisions nor weights.
"""
import time
import numpy as np
from scipy import constants as const
from scipy.special import roots_genlaguerre

FIELD = 3.0e7            # V/m
MASS = 0.6               # free-electron masses
TAU = 1000.0             # mean dwell time, fs
TEMP = 300.0             # K
PHONON = 0.06            # eV
A_PH = 0.08              # phonon coupling, 1/fs at 1 eV
B_EL = 0.02              # elastic rate, 1/fs at 1 eV
C_II = 2.0e-4            # ionization rate, 1/fs at 1 eV above the gap
GAP = 1.1                # eV
CAP = 4.0                # rates are constant above this energy, eV
GUIDE_START = 0.6        # target weight starts to fall here, eV
LEVELS = np.array([0.5, 1.0, 2.0, 3.1, 4.0])
BARRIER = 3              # index of 3.1 eV in LEVELS
DROP_LIMIT = 5.0         # V
KB = const.k / const.e   # eV/K


def acceleration(field, mass):
    """dk/dt in sqrt(eV)/fs."""
    return field * np.sqrt(const.e / (2 * mass * const.m_e)) * 1e-15


def rates(energy, temp=TEMP):
    """Emission, absorption, elastic and ionization rates."""
    occupation = 1 / np.expm1(PHONON / (KB * temp))
    e = np.minimum(energy, CAP)
    emission = A_PH * (occupation + 1) * np.sqrt(np.maximum(e - PHONON, 0))
    absorption = A_PH * occupation * np.sqrt(e + PHONON)
    excess = np.maximum(e - GAP, 0)
    excess = excess * excess
    return emission, absorption, B_EL * np.sqrt(e), C_II * excess * excess


def cubic_weights(energy, step, size):
    """Four-point interpolation: first node and the four node weights."""
    x = np.clip(energy / step, 0, size - 1)
    first = np.clip(x.astype(int) - 1, 0, size - 4)
    s = x - first
    return first, (-(s - 1) * (s - 2) * (s - 3) / 6, s * (s - 2) * (s - 3) / 2,
                   -s * (s - 1) * (s - 3) / 2, s * (s - 1) * (s - 2) / 6)


def reference(step, dt, n_mu, levels, field=FIELD, mass=MASS, alpha=0.0,
              tau=TAU, temp=TEMP):
    """Averages over the dwell time: tail fractions, then energy, field power,
    scattering power loss and ionization rate. alpha = non-parabolicity, 1/eV."""
    grid = np.arange(int(round(6.0 / step)) + 1) * step
    size = grid.size
    acc = acceleration(field, mass)
    t = (np.arange(int(round(250 / dt))) + 0.5) * dt
    mu, mu_weight = np.polynomial.legendre.leggauss(n_mu)
    kernel = np.zeros((size, size))
    reward = np.zeros((size, len(levels) + 4))
    for i, start in enumerate(grid):
        k = np.sqrt(start * (1 + alpha * start))
        kz = k * mu[:, None] + acc * t
        gamma = k * k * (1 - mu[:, None] ** 2) + kz ** 2
        e = 2 * gamma / (1 + np.sqrt(1 + 4 * alpha * gamma))
        power = 2 * acc * kz / (1 + 2 * alpha * e)
        em, ab, el, ii = rates(e, temp)
        total = em + ab + el + ii + 1 / tau
        depth = np.cumsum(total * dt, axis=1) - total * dt
        dwell = np.exp(-depth) * (-np.expm1(-total * dt)) / total
        dwell *= 0.5 * mu_weight[:, None]
        width = np.abs(power) * dt + 1e-12
        for j, level in enumerate(levels):
            part = np.clip(0.5 + (e - level) / width, 0, 1)
            reward[i, j] = np.sum(dwell * part)
        loss = PHONON * (em - ab) + ii * (e - (e - GAP) / 3)
        for j, value in enumerate((e, power, loss, ii)):
            reward[i, len(levels) + j] = np.sum(dwell * value)
        final = np.concatenate([(e - PHONON).ravel(), (e + PHONON).ravel(),
                                e.ravel(), ((e - GAP) / 3).ravel()])
        prob = np.concatenate([(dwell * r).ravel() for r in (em, ab, el, ii)])
        first, node_weights = cubic_weights(final, step, size)
        for j, nw in enumerate(node_weights):
            kernel[i] += np.bincount(first + j, prob * nw, minlength=size)
    future = np.linalg.solve(np.eye(size) - kernel, reward)
    x, xw = roots_genlaguerre(12, 0.5)
    first, node_weights = cubic_weights(KB * temp * x, step, size)
    injected = sum(nw[:, None] * future[first + j]
                   for j, nw in enumerate(node_weights))
    return (xw / xw.sum()) @ injected / tau


ACC = acceleration(FIELD, MASS)
G = float(sum(rates(np.array(CAP)))) + 1 / TAU
GUIDE_STEP = 0.01


def make_guide():
    """Target weight from the local exponential of the energy-diffusion balance."""
    e = (np.arange(800) + 0.5) * GUIDE_STEP
    em, ab, el, ii = rates(e)
    diffusion = 4 * ACC ** 2 * e / (3 * (em + ab + el + ii))
    diffusion += PHONON ** 2 * (em + ab) / 2
    drift = PHONON * (em - ab)
    sink = 1 / TAU + ii
    slope = (drift + np.sqrt(drift ** 2 + 4 * diffusion * sink)) / (2 * diffusion)
    slope[(e < GUIDE_START) | (e > CAP)] = 0
    return np.exp(-np.cumsum(slope) * GUIDE_STEP)


def control(w, target, rng, faulty=False):
    """Number of copies and weight of each copy. The faulty variant does not
    raise the weight of roulette survivors."""
    ratio = w / target
    copies = np.ones(w.size, dtype=np.int64)
    high = np.flatnonzero(ratio >= 2)
    copies[high] = ratio[high].astype(np.int64)
    new = w / copies
    low = np.flatnonzero(ratio < 0.6)
    copies[low] = rng.random(low.size) < ratio[low]
    if not faulty:
        new[low] = target[low]
    return copies, new


def simulate(n_hist, rng, guide=None, faulty=False):
    """Per-history scores (total, then above each level), events, CPU seconds,
    share of the barrier tail that has fallen through less than DROP_LIMIT."""
    clock = time.process_time()
    bins = LEVELS.size + 1
    score = np.zeros(n_hist * bins)
    e = rng.gamma(1.5, KB * TEMP, n_hist)
    mu = 2 * rng.random(n_hist) - 1
    kz, kp2 = np.sqrt(e) * mu, e * (1 - mu * mu)
    w, hist, drop = np.ones(n_hist), np.arange(n_hist), np.zeros(n_hist)
    events, pending, slots, values = 0, 0, [], []
    tail_all = tail_low = 0.0
    while hist.size:
        n = hist.size
        events += n
        kz += ACC * rng.exponential(1 / G, n)
        e_new = kp2 + kz * kz
        drop += e_new - e
        e = e_new
        slots.append(hist * bins + np.searchsorted(LEVELS, e))
        values.append(w)
        pending += n
        if pending > 1000000:
            score += np.bincount(np.concatenate(slots), np.concatenate(values),
                                 minlength=score.size)
            pending, slots, values = 0, [], []
        hot = np.flatnonzero(e > LEVELS[BARRIER])
        if hot.size:
            tail_all += w[hot].sum()
            tail_low += w[hot][drop[hot] < DROP_LIMIT].sum()
        draw = rng.random(n) * G - 1 / TAU       # negative: electron leaves
        em, ab, el, ii = rates(e)
        c2 = em + ab
        c3 = c2 + el
        hit = np.flatnonzero((draw >= 0) & (draw < c3 + ii))
        d, old = draw[hit], e[hit]
        out = np.where(d < em[hit], old - PHONON,
                       np.where(d < c2[hit], old + PHONON,
                                np.where(d < c3[hit], old, (old - GAP) / 3)))
        mu = 2 * rng.random(hit.size) - 1
        kz[hit], kp2[hit], e[hit] = np.sqrt(out) * mu, out * (1 - mu * mu), out
        if guide is None:
            keep = np.flatnonzero(draw >= 0)
        else:
            cell = np.minimum((e / GUIDE_STEP).astype(np.int64), guide.size - 1)
            copies, w = control(w, guide[cell], rng, faulty)
            copies[draw < 0] = 0
            keep = np.repeat(np.arange(n), copies)
        e, kz, kp2, w = e[keep], kz[keep], kp2[keep], w[keep]
        hist, drop = hist[keep], drop[keep]
    if slots:
        score += np.bincount(np.concatenate(slots), np.concatenate(values),
                             minlength=score.size)
    score = score.reshape(n_hist, bins)[:, ::-1].cumsum(axis=1)[:, ::-1]
    share = tail_low / tail_all if tail_all > 0 else float("nan")
    return score / (G * TAU), events, time.process_time() - clock, share


def summary(score):
    """Mean, standard error, variance and relative error of the variance."""
    n = len(score)
    mean, var = score.mean(axis=0), score.var(axis=0, ddof=1)
    fourth = ((score - mean) ** 4).mean(axis=0)
    rel = np.sqrt(np.maximum(fourth / np.maximum(var, 1e-300) ** 2 - 1, 0) / n)
    return mean, np.sqrt(var / n), var, rel


# Deterministic reference on two grids
OXIDE_FIELD, OXIDE_EPS = 1.0e8, 2.2              # V/m, relative permittivity
lowering = np.sqrt(const.e * OXIDE_FIELD
                   / (4 * np.pi * OXIDE_EPS * const.epsilon_0))
levels = list(LEVELS) + [LEVELS[BARRIER] - lowering]
fine = reference(0.02, 0.5, 20, levels)
coarse = reference(0.04, 1.0, 14, levels)
exact = fine[:LEVELS.size]
grid_error = np.abs(fine - coarse)[:LEVELS.size]
assert np.all(grid_error < 0.03 * exact)
mean_energy, power, loss, ion_rate = fine[-4:]
gain_side = power + 1.5 * KB * TEMP / TAU
loss_side = loss + mean_energy / TAU
assert abs(gain_side / loss_side - 1) < 0.005
velocity = power / FIELD * 1e17                  # cm/s

# Target weight: its logarithmic fall must follow the real tail roughly
guide = make_guide()
guide_fall = np.log(guide[int(2.0 / GUIDE_STEP)] / guide[int(3.1 / GUIDE_STEP)])
tail_fall = np.log(exact[2] / exact[BARRIER])
assert 0.7 < guide_fall / tail_fall < 1.4

# One roulette event: mean weight w, variance w (W - w)
rng = np.random.default_rng(12345)
w0, target0, trials = 0.3, 1.0, 400000
copies, new = control(np.full(trials, w0), np.full(trials, target0), rng)
after = copies * new
roulette_var = w0 * (target0 - w0)
assert abs(after.mean() - w0) < 5 * np.sqrt(roulette_var / trials)
assert abs(after.var() / roulette_var - 1) < 0.01

# Weighted run sized by a separate pilot; unweighted run at the same event count
BUDGET = 8.0e6
pilot_n = 400
pilot_events = simulate(pilot_n, rng, guide)[1]
n_weighted = max(500, int(BUDGET * pilot_n / pilot_events))
sw, events_w, cpu_w, drop_share = simulate(n_weighted, rng, guide)
n_plain = int(round(events_w / (G * TAU)))
sp, events_p, cpu_p, _ = simulate(n_plain, rng)
mw, ew, vw, rw = summary(sw)
mp, ep, vp, rp = summary(sp)
assert abs(events_p / events_w - 1) < 0.05
assert abs(mw[0] - 1) < 4 * ew[0] and abs(mp[0] - 1) < 4 * ep[0]
assert np.all(np.abs(mw[1:] - exact) < 4 * ew[1:] + grid_error)
assert np.all(np.abs(mp[1:4] - exact[:3]) < 4 * ep[1:4] + grid_error[:3])
gain = (vp * events_p / n_plain) / (vw * events_w / n_weighted)
gain_error = gain * np.sqrt(rw ** 2 + rp ** 2)
cpu_gain = (vp * cpu_p / n_plain) / (vw * cpu_w / n_weighted)
b = BARRIER + 1
assert gain[b] > 2 and cpu_gain[b] > 1           # rare tail: the method wins
assert gain[1] < 1                               # bulk: the method loses

# A poor target weight stays unbiased; a faulty roulette loses population
poor_n = 4000
s_poor, events_poor, _, _ = simulate(poor_n, rng, np.sqrt(guide))
m_poor, e_poor, v_poor, _ = summary(s_poor)
assert np.all(np.abs(m_poor[1:5] - exact[:4]) < 4 * e_poor[1:5] + grid_error[:4])
gain_poor = (vp[b] * events_p / n_plain) / (v_poor[b] * events_poor / poor_n)
s_bad = simulate(2000, rng, guide, faulty=True)[0]
m_bad, e_bad, _, _ = summary(s_bad)
assert m_bad[0] + 4 * e_bad[0] < 1

# Effects left out, as factors on the tail above the barrier
barrier_level = [LEVELS[BARRIER]]
base = coarse[BARRIER]


def changed(**kw):
    return reference(0.04, 1.0, 14, barrier_level, **kw)[0] / base


print(f"field {FIELD/1e8:.2f} MV/cm, mass {MASS} m0, dwell {TAU/1000:.1f} ps, {TEMP:.0f} K")
print(f"phonon energy {PHONON*1000:.0f} meV, ionization gap {GAP} eV")
print(f"couplings at 1 eV: phonon {A_PH*1e15:.1e}, elastic {B_EL*1e15:.1e} 1/s")
print(f"ionization rate 1 eV above gap: {C_II*1e15:.1e} 1/s")
print(f"acceleration a = {ACC:.5f} sqrt(eV)/fs")
print(f"event rate G = {G*1e15:.3e} 1/s, G*tau = {G*TAU:.1f} events")
print(f"reference mean energy {mean_energy:.4f} eV, drift velocity {velocity:.3e} cm/s")
print(f"energy balance, gain/loss = {gain_side/loss_side:.6f}")
print(f"largest relative grid difference {np.max(grid_error/exact):.2e}")
print(f"target weight W at 3.1 eV: {guide[int(3.1/GUIDE_STEP)]:.3e}")
print(f"log fall 2 to 3.1 eV: guide {guide_fall:.3f}, reference {tail_fall:.3f}")
print(f"roulette w=0.3, W=1: mean {after.mean():.4f}, variance {after.var():.4f}")
print(f"roulette variance formula {roulette_var:.4f}")
print(f"weighted: {n_weighted} histories, {events_w} events")
print(f"unweighted: {n_plain} histories, {events_p} events")
print(f"CPU per event: weighted {cpu_w/events_w*1e9:.0f} ns, unweighted {cpu_p/events_p*1e9:.0f} ns")
print(f"total population: weighted {mw[0]:.4f} +- {ew[0]:.4f}, unweighted {mp[0]:.4f} +- {ep[0]:.4f}")
for j, level in enumerate(LEVELS):
    i = j + 1
    print(f"P(E>{level} eV): reference {exact[j]:.4e}")
    print(f"  weighted {mw[i]:.4e} +- {ew[i]:.1e}, unweighted {mp[i]:.4e} +- {ep[i]:.1e}")
    print(f"  gain at equal events {gain[i]:.2f} +- {gain_error[i]:.2f}, by CPU time {cpu_gain[i]:.2f}")
print(f"histories reaching 3.1 eV: weighted {np.count_nonzero(sw[:, b])}, unweighted {np.count_nonzero(sp[:, b])}")
print(f"relative error at 3.1 eV: weighted {100*ew[b]/mw[b]:.1f} %, unweighted {100*ep[b]/mp[b]:.1f} %")
print(f"poor guide sqrt(W): P(E>3.1 eV) = {m_poor[b]:.4e} +- {e_poor[b]:.1e}, gain {gain_poor:.2f}")
print(f"faulty roulette: total population {m_bad[0]:.4f} +- {e_bad[0]:.4f} (should be 1)")
print("left-out effects, factor on P(E>3.1 eV):")
print(f"  image lowering {lowering:.3f} eV at {OXIDE_FIELD/1e8:.0f} MV/cm, eps {OXIDE_EPS}: {fine[5]/exact[BARRIER]:.3f}")
print(f"  lattice and injection at 400 K: {changed(temp=400.0):.3f}")
print(f"  mass 0.32 m0 and non-parabolicity 0.5 1/eV together, same rates: {changed(mass=0.32, alpha=0.5):.3e}")
print(f"  field 10 % higher: {changed(field=1.1*FIELD):.3f}")
print(f"  dwell time 20 ps: {changed(tau=20000.0):.3f}")
print(f"secondary electrons per injected electron: {ion_rate*TAU:.4f}")
print(f"mean potential drop in one dwell: {power*TAU:.3f} V")
print(f"share of 3.1 eV tail with drop below {DROP_LIMIT:.0f} V: {drop_share:.3f}")
print("verified")
```

Printed output:

```
field 0.30 MV/cm, mass 0.6 m0, dwell 1.0 ps, 300 K
phonon energy 60 meV, ionization gap 1.1 eV
couplings at 1 eV: phonon 8.0e+13, elastic 2.0e+13 1/s
ionization rate 1 eV above gap: 2.0e+11 1/s
acceleration a = 0.01149 sqrt(eV)/fs
event rate G = 2.488e+14 1/s, G*tau = 248.8 events
reference mean energy 0.4802 eV, drift velocity 1.034e+07 cm/s
energy balance, gain/loss = 1.000008
largest relative grid difference 7.58e-03
target weight W at 3.1 eV: 5.454e-04
log fall 2 to 3.1 eV: guide 3.388, reference 3.346
roulette w=0.3, W=1: mean 0.3010, variance 0.2104
roulette variance formula 0.2100
weighted: 6704 histories, 8832986 events
unweighted: 35505 histories, 8865290 events
CPU per event: weighted 273 ns, unweighted 162 ns
total population: weighted 0.9967 +- 0.0159, unweighted 1.0037 +- 0.0053
P(E>0.5 eV): reference 3.6896e-01
  weighted 3.7269e-01 +- 7.2e-03, unweighted 3.7096e-01 +- 2.5e-03
  gain at equal events 0.11 +- 0.01, by CPU time 0.07
P(E>1.0 eV): reference 1.0894e-01
  weighted 1.1110e-01 +- 2.5e-03, unweighted 1.0888e-01 +- 1.0e-03
  gain at equal events 0.17 +- 0.01, by CPU time 0.10
P(E>2.0 eV): reference 7.6785e-03
  weighted 7.9189e-03 +- 2.0e-04, unweighted 7.5479e-03 +- 1.9e-04
  gain at equal events 0.91 +- 0.07, by CPU time 0.54
P(E>3.1 eV): reference 2.7058e-04
  weighted 2.7842e-04 +- 7.8e-06, unweighted 2.8416e-04 +- 2.7e-05
  gain at equal events 12.10 +- 2.04, by CPU time 7.18
P(E>4.0 eV): reference 1.1202e-05
  weighted 1.1827e-05 +- 3.7e-07, unweighted 9.7363e-06 +- 4.3e-06
  gain at equal events 138.52 +- 98.42, by CPU time 82.23
histories reaching 3.1 eV: weighted 2408, unweighted 250
relative error at 3.1 eV: weighted 2.8 %, unweighted 9.5 %
poor guide sqrt(W): P(E>3.1 eV) = 2.9466e-04 +- 2.1e-05, gain 10.96
faulty roulette: total population 0.3989 +- 0.0071 (should be 1)
left-out effects, factor on P(E>3.1 eV):
  image lowering 0.256 eV at 1 MV/cm, eps 2.2: 2.304
  lattice and injection at 400 K: 0.436
  mass 0.32 m0 and non-parabolicity 0.5 1/eV together, same rates: 3.812e-03
  field 10 % higher: 3.111
  dwell time 20 ps: 1.526
secondary electrons per injected electron: 0.0064
mean potential drop in one dwell: 3.101 V
share of 3.1 eV tail with drop below 5 V: 0.120
verified
```
